# Spurious gap states in a two-band k·p model: the threshold curvature: test program

```python
# Result under test: the two-band Hamiltonian
#     H(k) = [[Eg + A k^2, i P k], [-i P k, B k^2]],  B = 0 (flat valence diagonal)
# has real-k states inside the gap 0 < E < Eg only if A < -P^2/Eg.
# Eg: gap (eV); A = h*gamma: residual conduction curvature (eV nm^2);
# P = sqrt(h*Ep): interband coupling (eV nm); h = hbar^2/(2 m0) (eV nm^2);
# B: residual valence curvature, nonzero only where its neglect is sized.
# Energies are measured from the valence edge. GaN inputs are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

h = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
Eg, mass_c, Ep = 3.4, 0.20, 20.0
P = np.sqrt(h * Ep)
gamma_fit = 1 / mass_c - Ep / Eg      # consistent with the electron mass
gamma_bad = -8.0                      # deliberately inconsistent choice
A_fit, A_bad = h * gamma_fit, h * gamma_bad
gamma_th = -Ep / Eg
c_axis = 0.52                         # rough lattice period along c, nm
k_zone = np.pi / c_axis


def hamiltonian(k, A, coupling=P, B=0.0):
    return np.array([[Eg + A * k**2, 1j * coupling * k],
                     [-1j * coupling * k, B * k**2]])


def upper(k, A, coupling=P, B=0.0):
    return np.linalg.eigvalsh(hamiltonian(k, A, coupling, B))[1]


def valence_weight(k, A):
    return abs(np.linalg.eigh(hamiltonian(k, A))[1][1, 1])**2


def k_squared(E, A):
    return E * (E - Eg) / (P**2 + A * E)


# Threshold found by diagonalization alone, then compared with the formula.
k_grid = np.linspace(0.1, 50, 200)


def enters_gap(gamma):
    return min(upper(k, h * gamma) for k in k_grid) < Eg - 1e-9


low, high = -20.0, 0.0
assert enters_gap(low) and not enters_gap(high)
for _ in range(35):
    middle = (low + high) / 2
    if enters_gap(middle):
        low = middle
    else:
        high = middle
gamma_numeric = (low + high) / 2
assert abs(gamma_numeric - gamma_th) < 1e-6
assert max(abs(upper(k, h * gamma_th) - Eg) for k in k_grid) < 1e-9

# Band-edge curvature on both sides of the threshold.
dk = 0.01
for gamma in (gamma_fit, gamma_bad):
    curvature = (upper(dk, h * gamma) - Eg) / dk**2 / h
    assert abs(curvature / (gamma + Ep / Eg) - 1) < 1e-3
inverse_mass_bad = (upper(dk, A_bad) - Eg) / dk**2 / h

# Plateau, its origin in the coupling, and the change of character.
plateau_bad, plateau_fit = P**2 / abs(A_bad), P**2 / abs(A_fit)
plateau_numeric = upper(1e4, A_bad)
assert abs(plateau_numeric - plateau_bad) < 1e-5
assert abs(upper(1e4, A_fit) - plateau_fit) < 1e-3
assert abs(upper(1e4, A_bad, 0.0)) < 1e-6
assert abs(upper(1e4, A_bad, 2 * P) - 4 * plateau_bad) < 1e-3
k_flip_bad, k_flip_fit = np.sqrt(Eg / abs(A_bad)), np.sqrt(Eg / abs(A_fit))
assert abs(valence_weight(k_flip_bad, A_bad) - 0.5) < 1e-9
assert valence_weight(1e3, A_bad) > 0.999
for A, sign in ((A_bad, -1), (A_fit, 1)):
    band = np.array([upper(k, A) for k in k_grid])
    assert np.all(sign * np.diff(band) > 0)

# Real wavevectors in the spurious window; imaginary ones in the healthy gap.
E_mid = (plateau_bad + Eg) / 2
E_low = plateau_bad + 1e-3
found_k = []
for E in (E_mid, E_low):
    root = brentq(lambda k: upper(k, A_bad) - E, 1e-3, 1e3)
    assert abs(root / np.sqrt(k_squared(E, A_bad)) - 1) < 1e-6
    found_k.append(root)
for E in np.linspace(0.2, 3.2, 7):
    assert k_squared(E, A_fit) < 0
    kappa = np.sqrt(-k_squared(E, A_fit))
    levels = np.linalg.eigvals(hamiltonian(1j * kappa, A_fit))
    assert min(abs(levels - E)) < 1e-9
kappa_mid = np.sqrt(-k_squared(Eg / 2, A_fit))


# Real-space slab: staggered mesh, conduction envelope zero at both walls.
def slab_levels(A, a, B=0.0, coupling=P, length=5.0):
    n = int(round(length / a)) - 1
    D = (np.eye(n + 1, n) - np.eye(n + 1, n, -1)) / a
    H = np.block([[Eg * np.eye(n) + A * D.T @ D, coupling * D.T],
                  [coupling * D, B * D @ D.T]])
    return np.linalg.eigvalsh(H)


# Real-space ring: both envelopes on the same points, central difference.
def ring_levels(A, a, coupling=P, n=100):
    S = np.roll(np.eye(n), 1, axis=1)
    D = (S - S.T) / (2 * a)
    minus_laplacian = (2 * np.eye(n) - S - S.T) / a**2
    H = np.block([[Eg * np.eye(n) + A * minus_laplacian, coupling * D],
                  [coupling * D.T, np.zeros((n, n))]])
    return np.linalg.eigvalsh(H)


def gap_count(levels):
    return int(np.sum((levels > 1e-6) & (levels < Eg - 1e-6)))


meshes = (0.10, 0.05)
bad_counts = [gap_count(slab_levels(A_bad, a)) for a in meshes]
fit_counts = [gap_count(slab_levels(A_fit, a)) for a in meshes]
assert bad_counts == [49, 99] and fit_counts == [0, 0]
first_levels = []
for a in meshes:
    levels = slab_levels(A_fit, a)
    first_levels.append(levels[levels > Eg - 1e-6][0])
mesh_shift = first_levels[1] - first_levels[0]
assert abs(first_levels[1] - upper(np.pi / 5.0, A_fit)) < 1e-3

# Central difference: gap states even with the consistent negative curvature.
a_ring = 0.25
ring = ring_levels(A_fit, a_ring)
ring_edge = ring[ring > 1e-6][0]
assert abs(ring_edge - (Eg - 4 * abs(A_fit) / a_ring**2)) < 1e-8
ring_count = gap_count(ring)
ring_count_fine = gap_count(ring_levels(A_fit, 0.10))
assert ring_count > 0 and ring_count_fine > 0

# Cure for the gap states: zero residual conduction curvature, with the coupling
# refitted to the same electron mass. The central ring still has spurious, rapidly
# oscillating copies of conduction levels, the lowest at Eg, outside the gap count.
Ep_cure = Eg / mass_c
P_cure = np.sqrt(h * Ep_cure)
mass_cure = h * dk**2 / (upper(dk, 0.0, P_cure) - Eg)
assert abs(mass_cure / mass_c - 1) < 1e-3
cure_counts = [gap_count(ring_levels(0.0, a_ring, P_cure)),
               gap_count(slab_levels(0.0, 0.05, 0.0, P_cure))]
assert cure_counts == [0, 0]

# Neglected residual valence curvature, from a rough z-like hole mass along c.
mass_v = 0.15
gamma_v = Ep / Eg - 1 / mass_v
B = h * gamma_v
k_return = np.sqrt((P**2 + A_fit * Eg) / (A_fit * B))
k_return_numeric = brentq(lambda k: upper(k, A_fit, P, B) - Eg, 5, 100)
assert abs(k_return_numeric / k_return - 1) < 1e-8
curved_counts = [gap_count(slab_levels(A_fit, a, B)) for a in meshes]
assert curved_counts[0] == 0 and curved_counts[1] > 0
B_cure = h * (Ep_cure / Eg - 1 / mass_v)
cure_curved = gap_count(slab_levels(0.0, 0.05, B_cure, P_cure))
assert cure_curved == 0

# Sizes of further neglected effects; all inputs are rough.
Ep_low = 14.0
gap_drop, splitting = 0.07, 0.03
field, breakdown = 1.0, 3.0           # MV/cm; 1 MV/cm = 0.1 eV/nm per charge
field_drop = 0.1 * field / k_flip_bad
action = quad(lambda E: np.sqrt(max(0.0, -k_squared(E, A_fit))), 0, Eg)[0]
tunnel_exponent = 2 * action / (0.1 * breakdown)
sheet_density = 1e13                  # cm^-2
fermi = 2 * np.pi * h * sheet_density * 1e-14 / mass_c
thermal = sc.k * 300 / sc.e


def show(label, value, unit="", digits=4):
    text = str(value) if isinstance(value, int) else f"{value:.{digits}f}"
    print(f"{label}: {text} {unit}".rstrip())


show("hbar^2/2m0", h, "eV nm^2", 5)
show("Gap Eg", Eg, "eV", 2)
show("Electron mass", mass_c, "m0", 2)
show("Coupling energy Ep", Ep, "eV", 1)
show("Coupling P", P, "eV nm")
show("Consistent gamma", gamma_fit)
show("Consistent A", A_fit, "eV nm^2", 5)
show("Threshold gamma, formula", gamma_th)
show("Threshold gamma, diagonalization", gamma_numeric)
show("Threshold A", h * gamma_th, "eV nm^2", 5)
show("Margin gamma_fit - gamma_th", gamma_fit - gamma_th)
show("Inconsistent gamma", gamma_bad, "", 1)
show("Inconsistent A", A_bad, "eV nm^2", 5)
show("m0/mc at inconsistent gamma", inverse_mass_bad, "", 3)
show("Plateau, inconsistent, formula", plateau_bad, "eV")
show("Plateau, inconsistent, k=1e4/nm", plateau_numeric, "eV")
show("Plateau, consistent", plateau_fit, "eV", 2)
show("Spurious window width", Eg - plateau_bad, "eV", 3)
show("Character flip k*, inconsistent", k_flip_bad, "1/nm", 3)
show("Upper band at that k*", upper(k_flip_bad, A_bad), "eV", 3)
show("Character flip k*, consistent", k_flip_fit, "1/nm", 2)
show("Zone edge pi/c (c=0.52 nm)", k_zone, "1/nm", 3)
show("Upper band at zone edge, inconsistent", upper(k_zone, A_bad), "eV", 3)
show("Mid-window energy", E_mid, "eV", 3)
show("k at mid-window", found_k[0], "1/nm", 3)
show("k at 1 meV above plateau", found_k[1], "1/nm", 2)
show("Midgap decay constant, consistent", kappa_mid, "1/nm", 3)
show("5 nm slab gap states, gamma=-8, a=0.10 nm", bad_counts[0])
show("5 nm slab gap states, gamma=-8, a=0.05 nm", bad_counts[1])
show("Same slab, consistent gamma, a=0.10 nm", fit_counts[0])
show("Same slab, consistent gamma, a=0.05 nm", fit_counts[1])
show("First slab level above Eg, a=0.05 nm", first_levels[1] - Eg, "eV", 5)
show("Its shift from a=0.10 to 0.05 nm", 1000 * mesh_shift, "meV")
show("Central mesh a=0.25 nm: lowest gap state", ring_edge, "eV", 3)
show("Central ring 100 points, gap states, a=0.25 nm", ring_count)
show("Central ring 100 points, gap states, a=0.10 nm", ring_count_fine)
show("Cure A=0: refitted Ep", Ep_cure, "eV", 2)
show("Cure: electron mass", mass_cure, "m0")
show("Cure: gap states, central ring a=0.25 nm", cure_counts[0])
show("Cure: gap states, slab a=0.05 nm", cure_counts[1])
show("Rough z-like hole mass along c", mass_v, "m0", 2)
show("Residual valence gamma_v", gamma_v)
show("Gap re-entry k with gamma_v", k_return, "1/nm", 2)
show("Slab gap states with gamma_v, a=0.10 nm", curved_counts[0])
show("Slab gap states with gamma_v, a=0.05 nm", curved_counts[1])
show("Cure with valence curvature: gap states", cure_curved)
show("Threshold gamma if Ep=14 eV", -Ep_low / Eg, "", 3)
show("Consistent gamma if Ep=14 eV", 1 / mass_c - Ep_low / Eg, "", 3)
show("Threshold shift, gap 0.07 eV smaller", -Ep / (Eg - gap_drop) - gamma_th)
show("Threshold shift, 0.03 eV valence splitting",
     -Ep / (Eg + splitting) - gamma_th)
show("Potential drop over 1/k* at 1 MV/cm", field_drop, "eV")
show("Interband tunnel exponent at 3 MV/cm", tunnel_exponent, "", 1)
show("Fermi energy at 1e13 cm^-2, one subband", fermi, "eV", 3)
show("Thermal energy at 300 K", thermal, "eV")
show("Margin change, mass 10% heavier", 1 / (1.1 * mass_c) - 1 / mass_c, "", 3)
print("OK")
```

Output:

```
hbar^2/2m0: 0.03810 eV nm^2
Gap Eg: 3.40 eV
Electron mass: 0.20 m0
Coupling energy Ep: 20.0 eV
Coupling P: 0.8729 eV nm
Consistent gamma: -0.8824
Consistent A: -0.03362 eV nm^2
Threshold gamma, formula: -5.8824
Threshold gamma, diagonalization: -5.8824
Threshold A: -0.22412 eV nm^2
Margin gamma_fit - gamma_th: 5.0000
Inconsistent gamma: -8.0
Inconsistent A: -0.30480 eV nm^2
m0/mc at inconsistent gamma: -2.118
Plateau, inconsistent, formula: 2.5000 eV
Plateau, inconsistent, k=1e4/nm: 2.5000 eV
Plateau, consistent: 22.67 eV
Spurious window width: 0.900 eV
Character flip k*, inconsistent: 3.340 1/nm
Upper band at that k*: 2.915 eV
Character flip k*, consistent: 10.06 1/nm
Zone edge pi/c (c=0.52 nm): 6.042 1/nm
Upper band at zone edge, inconsistent: 2.674 eV
Mid-window energy: 2.950 eV
k at mid-window: 3.111 1/nm
k at 1 meV above plateau: 85.89 1/nm
Midgap decay constant, consistent: 2.025 1/nm
5 nm slab gap states, gamma=-8, a=0.10 nm: 49
5 nm slab gap states, gamma=-8, a=0.05 nm: 99
Same slab, consistent gamma, a=0.10 nm: 0
Same slab, consistent gamma, a=0.05 nm: 0
First slab level above Eg, a=0.05 nm: 0.07333 eV
Its shift from a=0.10 to 0.05 nm: 0.0177 meV
Central mesh a=0.25 nm: lowest gap state: 1.248 eV
Central ring 100 points, gap states, a=0.25 nm: 25
Central ring 100 points, gap states, a=0.10 nm: 24
Cure A=0: refitted Ep: 17.00 eV
Cure: electron mass: 0.2000 m0
Cure: gap states, central ring a=0.25 nm: 0
Cure: gap states, slab a=0.05 nm: 0
Rough z-like hole mass along c: 0.15 m0
Residual valence gamma_v: -0.7843
Gap re-entry k with gamma_v: 25.39 1/nm
Slab gap states with gamma_v, a=0.10 nm: 0
Slab gap states with gamma_v, a=0.05 nm: 9
Cure with valence curvature: gap states: 0
Threshold gamma if Ep=14 eV: -4.118
Consistent gamma if Ep=14 eV: 0.882
Threshold shift, gap 0.07 eV smaller: -0.1237
Threshold shift, 0.03 eV valence splitting: 0.0514
Potential drop over 1/k* at 1 MV/cm: 0.0299 eV
Interband tunnel exponent at 3 MV/cm: 36.1
Fermi energy at 1e13 cm^-2, one subband: 0.120 eV
Thermal energy at 300 K: 0.0259 eV
Margin change, mass 10% heavier: -0.455
OK
```
